# A boron sheet in diamond: which way does the lowest level move?

**Lecturer:** Boron acceptors, 10¹³ cm⁻² of them, form a sheet at $z=0$ in diamond. All are ionised; the compensating positive charge sits in distant parallel planes, half on each side. Treat the sheet charge as uniform and put in one hole, with an assumed parabolic mass $m$ of 0.5 electron masses. Hole energy counts downward from the valence-band edge at the sheet.

With $\varepsilon_r=$ 5.7 (compiled value, Ioffe Institute, 300 K), Gauss's law gives
$$V=qF|z|,\qquad F=\frac{qN}{2\varepsilon_r\varepsilon_0},$$
where $q$ is the elementary charge. Here $F$ is 0.159 V/nm. Setting $x=z/l$,
$$-\psi''+|x|\psi=c\,\psi,\qquad l=\left(\frac{\hbar^2}{2mqF}\right)^{1/3},\qquad E=c\,qFl.$$
The decaying solution is $\mathrm{Ai}(|x|-c)$. Even states need $\mathrm{Ai}'(-c)=0$, odd ones $\mathrm{Ai}(-c)=0$, so $c=$ 1.019, 2.338, 3.248, … The model's lowest level is $E_0=$ 127 meV, with $l=$ 0.783 nm.

Now change one thing at a time: double $N$, double $m$, or spread the boron evenly over a width $w=$ 0.5 nm. What happens to $E_0$?

**Student:** Doubling $N$ doubles the field, so it doubles the energy.

**Lecturer:** Only the potential energy carries the field. With the wavefunction held fixed, that part would double and the kinetic energy would stay the same, so $E_0$ would rise by less than a factor of two. Steeper walls also push the hole inward, which lowers the factor further. In $E_0=c_0qFl$, $F$ doubles but $l$ shrinks by $2^{-1/3}$. The factor is $2^{2/3}$, giving 201 meV.

**Student:** Then doubling the mass halves the energy, as in a box.

**Lecturer:** In a box the energy is all kinetic. Here part of it is potential. With the wavefunction held fixed, only the kinetic part would halve, so the level would fall by less than half. The heavier hole also settles closer to the sheet, which lowers the level a little further, but still not by half. At fixed $F$, $E_0$ follows $l$, so the factor is $2^{-1/3}$: 100 meV.

**Student:** Spreading the boron widens the well. That must lower the level.

**Lecturer:** Measured from where? Keep $N$ and the outer flanks fixed. Within $|z|<w/2$ the sharp tip becomes a parabola,
$$V_w=qF\left(\frac{z^2}{w}+\frac w4\right)\ge qF|z|.$$
The added potential is nowhere negative, so the level rises on the original scale.

**Student:** By how much?

**Lecturer:** Use first-order perturbation theory, with $|\psi|^2$ taken as constant across the slab. Since $\int_0^\infty\mathrm{Ai}^2(x-c_0)\,dx=c_0\,\mathrm{Ai}^2(-c_0)$, normalisation gives $|\psi(0)|^2=1/(2c_0l)$. Hence
$$\Delta E_0\approx|\psi(0)|^2\int_{-w/2}^{w/2}(V_w-V)\,dz=\frac{1}{2c_0l}\,\frac{qFw^2}{12}=\frac{qFw^2}{24\,c_0\,l}.$$
That is 2.07 meV, or 1.6 % of $E_0$.

**Student:** You froze the wavefunction. Why trust that?

**Lecturer:** Solve the slab without freezing it: join the even solution in the parabola to the outer Airy function, matching value and slope at $w/2$. The shift comes out as 2.04 meV.

**Student:** So my widening argument was simply wrong?

**Lecturer:** Your reference was different. The bottom of the well rises by $qFw/4=$ 19.8 meV, more than the level does. Measured from the new bottom, the level drops by 17.8 meV. Measured from the old tip, it rises.